Kadanoff mobility of the Feynman polaron

Lecturer: The target is the mobility of a large polaron at low temperature. An electron of band mass m_b couples to dispersionless longitudinal optical phonons of angular frequency ω with Fröhlich constant α. Put β = ħω/(k_B T). The Feynman parameters v and w are frequencies measured in units of ω, with v > w. The claim is

μ_K = [e/(2α m_b ω)] (w/v)³ exp[(v² − w²)/(w² v)] exp(β), for β ≫ 1.

Here e is the magnitude of the electron charge, and the mobility is drift speed divided by field strength.

Student: The second exponent has 1/v in it. If v were in s⁻¹, it would have a dimension.

Lecturer: That is why v and w are pure numbers here. Through Problem 4, ħ = m_b = ω = 1, so energies are in ħω, rates in ω and mobilities in e/(m_b ω). Problem 5 restores the units.

PROBLEM 1. The model particle and its form factor

An electron of mass 1 is tied by a spring of constant v² − w² to a second particle of mass (v² − w²)/w². Find the total mass, the internal frequency, and the factor by which the internal ground state reduces the amplitude of exp(ik·r), where r is the electron position.

Solution.

Lecturer: The total mass is M = 1 + (v² − w²)/w² = (v/w)². The reduced mass is

a = [(v² − w²)/w²] / (v²/w²) = (v² − w²)/v².

The squared internal frequency is the spring constant over the reduced mass, (v² − w²)/a = v².

Student: The phonon acts on the electron, not on the centre of mass. Why may I use M at all?

Lecturer: Because r splits into both coordinates. With centre of mass R and separation ρ, r = R + aρ. The coefficient is the second mass divided by M, which equals a because the electron mass is 1. Hence

exp(ik·r) = exp(ik·R) exp(iak·ρ).

The first factor changes the total momentum by k. The second acts on the internal oscillator.

Student: Then the oscillator can be excited, and the particle isn't a particle any more.

Lecturer: Excitation costs at least the energy v. A particle with kinetic energy E < 1 that absorbs one phonon has E + 1 < 2 available. I take v > 2 as a premise, to be checked in Problem 5. The oscillator then starts and ends in its ground state. Its thermal excitation has weight of order exp(−βv), which vanishes exponentially for large β.

In the ground state each component of ρ has a Gaussian density with variance 1/(2av). The average of a phase over a Gaussian gives

⟨exp(iak·ρ)⟩ = exp[−a²k²/(4av)] = exp[−k²(v² − w²)/(4v³)].

A golden-rule rate contains its square:

D(k) = exp[−k²(v² − w²)/(2v³)].

Result: M = (v/w)², internal frequency v, form factor D(k).

PROBLEM 2. Absorption by a particle at rest

The coupling is Σ_k [V_k b_k exp(ik·r) + h.c.], with |V_k|² = 2√2 π α/(Ω k²) and Ω the crystal volume. Phonons are in equilibrium with occupation n = 1/[exp(β) − 1]. Find the rate Γ₀ at which a model particle at rest absorbs a phonon.

Solution.

Student: I object before we start. The spring already stands for the phonon cloud. Now the same phonons scatter the particle. Isn't that counting the coupling twice?

Lecturer: The division of labour is a premise of this mobility. The spring represents the virtual cloud and sets M and D(k). Real thermal phonons then act through the Fröhlich vertex, treated to lowest order by the golden rule. The result follows from that premise and is not an exact solution of the Fröhlich Hamiltonian.

A particle at rest that absorbs wave vector k acquires the energy k²/(2M). So

Γ₀ = 2π n Σ_k |V_k|² D(k) δ(k²/(2M) − 1).

Replace Σ_k by Ω ∫ d³k/(2π)³. The angular integral gives 4π, and k² from the volume element cancels 1/k² from the coupling:

Γ₀ = 2√2 α n ∫₀^∞ dk D(k) δ(k²/(2M) − 1).

The delta function selects k₀ = √(2M) and contributes M/k₀ = √(M/2). Therefore

Γ₀ = 2α n √M D(k₀).

Student: And the strange exponent?

Lecturer: It is the form factor at this wave vector. With k₀² = 2v²/w²,

D(k₀) = exp(−S), S = (v² − w²)/(w² v).

Result: Γ₀ = 2α n (v/w) exp(−S).

Student: So the cloud acts in two opposite ways. The mass raises the rate through v/w, and the form factor lowers it.

Lecturer: Yes. The factor v/w exceeds 1 and exp(−S) is below 1, since v > w.

PROBLEM 3. From absorption rate to relaxation time

A weak uniform force f acts along z on a nondegenerate gas of model particles. Show from the Boltzmann equation that a particle of kinetic energy E = x² < 1 has the momentum relaxation time

τ(x) = 1/[Γ(x)(1 − λ(x)²)]

apart from terms that become exponentially small in the thermal average. Here Γ(x) is its absorption rate and λ(x) is the mean cosine of the angle between its momenta before and after absorption.

Solution.

Student: Here is where I would simply write τ = 1/Γ.

Lecturer: That needs a proof, because an absorption need not erase the drift. Follow one event. A particle with E < 1 cannot emit a phonon, for it lacks the energy. It absorbs one and rises to E + 1. There it can emit one and return to E, since the phonons have no dispersion.

Let P = k₀x be the lower momentum and P′ = k₀√(1 + x²) the upper one. Write the distribution as f₀(1 + χ), with f₀ proportional to exp(−βE). Detailed balance turns the linearised Boltzmann equation into

Σ W(P→P′)[χ(P) − χ(P′)] = βf P_z/M,

where the sum runs over final states and W is the transition rate.

Student: You still have an unknown function of a vector.

Lecturer: Rotational symmetry fixes its angular form. Set χ = A cos θ on the lower shell and χ = B cos θ on the upper shell, with θ measured from the force. The rates depend on the angle between P and P′, so averaging cos θ over final directions multiplies it by λ. Emission has the same angular kernel as absorption, hence the same λ. With Γ_e the emission rate from the upper shell,

Γ(A − λB) = βfP/M,
Γ_e(B − λA) = βfP′/M.

Student: A particle on the upper shell could absorb a second phonon. You dropped that.

Lecturer: Compare the rates. Emission carries n + 1 and a density of final states proportional to P. Absorption carries n, and n/(n + 1) = exp(−β). The dropped process therefore has relative order exp(−β)/x. The transport average in Problem 4 has weight x⁴ exp(−βx²), which removes the singularity at x = 0. The dropped part then vanishes exponentially, up to powers of β. The same holds for the thermal population above E = 1.

The ratio of the retained rates is Γ/Γ_e = exp(−β) P′/P. Eliminating B gives

A = {βfP/[MΓ(1 − λ²)]} [1 + λ exp(−β)(1 + x²)/x²].

Since λ is proportional to x at small x, the second term in the last bracket also has order exp(−β)/x and disappears in the same way. What remains is A = βfPτ/M with τ = 1/[Γ(1 − λ²)].

Student: Why λ² and not λ, as in ordinary elastic scattering?

Lecturer: Because the particle returns to its original energy after two events. Each multiplies the mean direction by λ, so the memory of the full cycle is λ².

Result: τ(x) = 1/[Γ(x)(1 − λ(x)²)].

PROBLEM 4. The mobility for β ≫ 1, and its first correction

Average the relaxation time over the thermal gas. Obtain the Kadanoff mobility as the leading term, and find the first correction in 1/β.

Solution.

Lecturer: The drift speed is the thermal average of (P cos θ/M)χ. The average of cos²θ is 1/3 and P² = 2Mx². Thus

drift speed/f = [2β/(3M)] ⟨x²τ⟩,

where the average has density proportional to x² exp(−βx²). Since ⟨x²⟩ = 3/(2β), this equals (1/M)⟨x²τ⟩/⟨x²⟩.

Student: For large β the particles sit near x = 0, so you want τ(0).

Lecturer: Yes. At x = 0 the initial state has no direction, so λ(0) = 0 and τ(0) = 1/Γ₀. Therefore the mobility tends to

1/(MΓ₀) = (w/v)² · (w/v) exp(S)/(2αn).

For β ≫ 1, 1/n = exp(β) − 1 may be replaced by exp(β), with relative error of order exp(−β). Restoring the mobility unit e/(m_b ω) gives

μ_K = [e/(2α m_b ω)] (w/v)³ exp[(v² − w²)/(w² v)] exp(β).

Student: So the cube has two sources.

Lecturer: Two powers come from the inertia M, and the third from the factor √M in Γ₀, where the density of final states is combined with the 1/k² of the coupling.

Student: "β ≫ 1" is a phrase, not a number. How large must β be?

Lecturer: The next term gives a first indication. Let c be the cosine between P and P′, and put q = |P′ − P|²/k₀². Then

q = 1 + 2x² − 2x√(1 + x²) c.

The angular kernel is exp(−Sq)/q, one factor from D(k) and one from the coupling. The density of final states adds √(1 + x²), so

Γ(x)/Γ₀ = √(1 + x²) · ½ ∫₋₁¹ dc exp[−S(q − 1)]/q.

Write q = 1 + d. To second order in d,

exp(−Sd)/(1 + d) = 1 − (1 + S)d + (1 + S + S²/2)d².

To order x², the averages over c are 2x² for d and 4x²/3 for d². Including √(1 + x²) = 1 + x²/2 + …,

Γ(x)/Γ₀ = 1 − x²(1 + 4S − 4S²)/6 + …

The part of the kernel linear in c is 2(1 + S)xc. Multiplying by c and averaging gives

λ(x) = 2(1 + S)x/3 + …

Student: Then both effects enter τ at order x².

Lecturer: They combine to τ(x) = (1 + g x² + …)/Γ₀, with

g = 4(1 + S)²/9 + (1 + 4S − 4S²)/6.

The transport average has weight x⁴ exp(−βx²), for which the mean of x² is 5/(2β). Hence

μ = μ_K [1 + 5g/(2β) + terms of order 1/β²].

Result: μ_K is the leading term, and the first relative correction is 5g/(2β).

PROBLEM 5. AgBr at 50 K

Take α = 1.53 and evaluate μ_K. Use the compiled values of Rakita 2019 for AgBr: static dielectric constant ε_s = 12.5, high-frequency dielectric constant ε_∞ = 4.7, and longitudinal optical wavenumber 129.9 cm⁻¹. Judge whether β is large enough.

Solution.

Student: Those values belong to 300 K, not to 50 K.

Lecturer: I therefore add the assumption that they hold at 50 K as well. The mobility will be the value of the Kadanoff formula with these inputs.

The wavenumber gives ω = 2.45 × 10¹³ s⁻¹ and ħω = 16.1 meV. At 50 K this means β = 3.74.

Student: The band mass is missing.

Lecturer: It is fixed by α. In SI units,

α = [e²/(4πε₀ħ)] (1/ε_∞ − 1/ε_s) √[m_b/(2ħω)],

so

m_b = 2ħω {4πε₀ħα/[e²(1/ε_∞ − 1/ε_s)]}².

This gives m_b = 0.157 electron masses. It is the mass implied by this α and these dielectric data, so I may not replace it by another one without changing α.

Student: And v and w? I could choose them to get any mobility I like.

Lecturer: They are fixed by minimising Feynman's variational bound on the ground-state energy. At zero temperature, in units of ħω, it reads

E(v, w) = 3(v − w)²/(4v) − (αv/√π) ∫₀^∞ dt exp(−t)/√[w²t + (v² − w²)(1 − exp(−vt))/v].

For v = w the first term vanishes and the integral gives E = −α. The minimum over both parameters lies at v = 3.18 and w = 2.80, with E = −1.5615, below −α. The premise v > 2 of Problem 1 is met.

Student: Then the model particle has what mass?

Lecturer: M = (v/w)² = 1.29 in units of m_b. The exponent is S = 0.0918. The factors of the mobility are:

e/(2α m_b ω) = 149 cm²/(V s)
(w/v)³ = 0.681
exp(S) = 1.10
exp(β) = 42.0

Their product is

μ_K = 4690 cm²/(V s).

Student: I don't trust it yet. Your β is 3.74. Is that "much greater than 1"?

Lecturer: Use the first correction from Problem 4. Here g = 0.752, and the correction is 5g/(2β) = 0.503. That is more than a quarter of the leading term, so β ≫ 1 is not well satisfied at 50 K. The number above is the value of the leading formula, and the series in 1/β doesn't justify quoting it as the mobility of the model particle to three figures.

Student: Where would the formula be on firmer ground?

Lecturer: Set the first correction equal to one tenth. Then β = 25g, which corresponds to

T = ħω/(25g k_B) = 9.94 K.

Below this temperature the first correction is smaller than a tenth, because it is proportional to T.

Result: for AgBr at 50 K with α = 1.53, the Kadanoff formula gives μ_K = 4690 cm²/(V s), with a first relative correction of 0.503 in the expansion in 1/β.